# Piezoelectric Acoustic Scattering and Electron Mobility in Pure GaAs: test program

```python
"""Piezoelectric acoustic-phonon scattering of electrons in a zincblende crystal.

Result under test (SI units, e > 0, nondegenerate electrons, no screening):
  K2  = (e14^2/eps) * [ (12/35)/c_L + (16/35)/c_T ]
  tau = 2 sqrt(2) pi eps hbar^2 sqrt(E) / (e^2 K2 kB T sqrt(m))
  mu  = 16 sqrt(2 pi) eps hbar^2 / (3 e K2 m^(3/2) (kB T)^(1/2))
e14: piezoelectric constant, eps: static permittivity, m: effective mass,
c_L, c_T: longitudinal and transverse elastic moduli (density * speed^2).
Competing mechanisms (deformation potential, polar optical phonons, ionized
impurities) are evaluated to find where piezoelectric scattering dominates.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, hbar, k as kB, m_e, epsilon_0, pi
from scipy.integrate import quad
from scipy.optimize import brentq

# ---- rounded representative GaAs inputs ----
mass = 0.067 * m_e
eps, eps_inf = 12.9 * epsilon_0, 10.9 * epsilon_0
e14 = 0.16
c11, c12, c44 = 119e9, 54e9, 60e9
density = 5320.0
Xi = 7.0 * e
omega_LO = 0.036 * e / hbar
c_L = (3 * c11 + 2 * c12 + 4 * c44) / 5
c_T = (c11 - c12 + 3 * c44) / 5
A_L, A_T = 12 / 35, 16 / 35
K2 = e14**2 / eps * (A_L / c_L + A_T / c_T)
CM2 = 1e4  # m^2/(V s) to cm^2/(V s)

# ---- potential of a strain wave: Poisson equation checked symbolically ----
r = sp.symbols('x y z', real=True)
qs = sp.symbols('q1:4', real=True)
pol = sp.symbols('p1:4', real=True)
d14, perm = sp.symbols('d14 perm', positive=True)
wave = sp.exp(sp.I * sum(a * b for a, b in zip(qs, r)))
P = [sum(d14 * abs(sp.LeviCivita(i, j, l)) * sp.diff(pol[l] * wave, r[j])
         for j in range(3) for l in range(3)) for i in range(3)]
shape = qs[1]*qs[2]*pol[0] + qs[2]*qs[0]*pol[1] + qs[0]*qs[1]*pol[2]
phi = 2 * d14 / perm * shape / sum(a**2 for a in qs) * wave
div_D = sum(sp.diff(P[i] - perm * sp.diff(phi, r[i]), r[i]) for i in range(3))
assert sp.simplify(div_D / wave) == 0

# ---- sphere quadrature and averages of the coupling ----
def sphere(n_polar, n_azimuth):
    z, w = np.polynomial.legendre.leggauss(n_polar)
    az = 2 * pi * (np.arange(n_azimuth) + 0.5) / n_azimuth
    Z, F = np.meshgrid(z, az, indexing='ij')
    S = np.sqrt(1 - Z**2)
    pts = np.stack([S * np.cos(F), S * np.sin(F), Z], axis=-1).reshape(-1, 3)
    return pts, np.repeat(w / 2 / n_azimuth, n_azimuth)

n, wn = sphere(32, 64)
tensor = np.array([[[abs(float(sp.LeviCivita(i, j, l))) for l in range(3)]
                    for j in range(3)] for i in range(3)])
h = np.einsum('ai,aj,ijl->al', n, n, tensor)  # coupling vector per direction
long2 = np.sum(h * n, axis=1)**2
avg_L = wn @ long2
avg_T = wn @ (np.sum(h**2, axis=1) - long2)
assert abs(avg_L - A_L) < 1e-12 and abs(avg_T - A_T) < 1e-12

def christoffel(a, b, c):
    G = (b + c) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        G[:, i, i] = a * n[:, i]**2 + c * (1 - n[:, i]**2)
    return G

def inverse_coupling(G):
    return np.sum(h * np.linalg.solve(G, h[:, :, None])[:, :, 0], axis=1)

G_cubic = christoffel(c11, c12, c44)
nGn = np.einsum('ai,aij,aj->a', n, G_cubic, n)
trace = np.trace(G_cubic, axis1=1, axis2=2)
assert abs(wn @ nGn / c_L - 1) < 1e-12
assert abs(wn @ (trace - nGn) / 2 / c_T - 1) < 1e-12
iso = wn @ inverse_coupling(christoffel(c_L, c_L - 2 * c_T, c_T))
assert abs(e14**2 / eps * iso / K2 - 1) < 1e-10
A_dir = inverse_coupling(G_cubic)
A_mean = wn @ A_dir
K2_cubic = e14**2 / eps * A_mean

# ---- anisotropic collision operator on the energy sphere ----
# pairs k, k' = -s n + c w, +s n + c w ; uniform pairs have weight 2 s ds
helper = np.where(np.abs(n[:, 2:3]) < 0.9, [[0., 0., 1.]], [[1., 0., 0.]])
t1 = np.cross(n, helper)
t1 /= np.linalg.norm(t1, axis=1)[:, None]
t2 = np.cross(n, t1)

def basis(v):
    x, y2z2 = v[:, 0], (v[:, 1] * v[:, 2])**2
    return np.stack([x, x**3, x**5, x * y2z2, x**7, x**3 * y2z2])

collision = np.zeros((6, 6))
s_nodes, s_weights = np.polynomial.legendre.leggauss(12)
for s, ws in zip((s_nodes + 1) / 2, s_weights / 2):
    for a in 2 * pi * np.arange(16) / 16:
        mid = np.sqrt(1 - s * s) * (np.cos(a) * t1 + np.sin(a) * t2)
        k1, k2 = mid - s * n, mid + s * n
        q2 = np.sum((k1 - k2)**2, axis=1)
        diff = basis(k1) - basis(k2)
        collision += 0.5 * (diff * (wn * A_dir / q2 * 2 * s * ws / 16)) @ diff.T
drive = basis(n) @ (wn * n[:, 0])
assert abs(collision[0, 0] / (A_mean / 6) - 1) < 1e-10

def gain(size):
    full = drive[:size] @ np.linalg.solve(collision[:size, :size], drive[:size])
    return full / (drive[0]**2 / collision[0, 0])

gain_5, gain_7 = gain(4), gain(6)
assert gain_7 >= gain_5 - 1e-10 and gain_5 >= 1 - 1e-10
assert gain_7 - gain_5 < 0.01

# ---- golden rule and Boltzmann average by quadrature ----
def wavenumber(E, m=mass):
    return np.sqrt(2 * m * E) / hbar

def golden_rate(E, M2, m=mass):
    """Elastic momentum-relaxation rate; M2(q) = volume * |matrix element|^2."""
    kk = wavenumber(E, m)
    integral = quad(lambda t: M2(kk * t * np.sqrt(2)) * t**3, 0, np.sqrt(2),
                    epsabs=0, epsrel=1e-9, limit=200)[0]
    return 2 * pi / hbar * m * kk / (2 * pi**2 * hbar**2) * integral

t_nodes, t_weights = np.polynomial.legendre.leggauss(100)
t_nodes, t_weights = 3.5 * (t_nodes + 1), 3.5 * t_weights

def mobility(rate, T, m=mass):
    """e * integral(tau v^2/3 (-df/dE) g) / integral(f g), x = E/kT = t^2."""
    x = t_nodes**2
    fg = np.exp(-x) * np.sqrt(x) * 2 * t_nodes * t_weights
    tau = np.array([1 / rate(xx * kB * T) for xx in x])
    return e * np.sum(tau * 2 * x / (3 * m) * fg) / np.sum(fg)

def tau_pz(E, T, m=mass):
    return 2*np.sqrt(2)*pi*eps*hbar**2*np.sqrt(E) / (e**2*K2*kB*T*np.sqrt(m))

def mu_pz(T, m=mass):
    return 16*np.sqrt(2*pi)*eps*hbar**2 / (3*e*K2*m**1.5*np.sqrt(kB*T))

def mu_pz_numeric(T, m=mass):
    M2 = lambda q: e**2 * K2 * kB * T / (eps * q**2)
    return mobility(lambda E: golden_rate(E, M2, m), T, m)

T0 = 20.0
mu_num = mu_pz_numeric(T0)
assert abs(mu_num / mu_pz(T0) - 1) < 1e-6
slope_T = np.log(mu_pz_numeric(2 * T0) / mu_num) / np.log(2)
slope_m = np.log(mu_pz_numeric(T0, 2 * mass) / mu_num) / np.log(2)
assert abs(slope_T + 0.5) < 1e-6 and abs(slope_m + 1.5) < 1e-6

# ---- momentum loss with Bose factors and finite phonon energy ----
def inelastic_rate(E, T, slowing=1.0):
    """Sum over phonons; slowing divides the sound speed at fixed modulus."""
    kk, total = wavenumber(E), 0.0
    for A, c in ((A_L, c_L), (A_T, c_T)):
        v = np.sqrt(c / density) / slowing
        s = mass * v / (hbar * kk)
        bose = lambda y: 1 / np.expm1(hbar * v * kk * y / (kB * T))
        absorb = quad(lambda y: bose(y) * y * (y / 2 - s), 0, 2 + 2 * s,
                      epsabs=0, epsrel=1e-9)[0]
        emit = quad(lambda y: (bose(y) + 1) * y * (y / 2 + s), 0, 2 - 2 * s,
                    epsabs=0, epsrel=1e-9)[0]
        qM2 = (e * e14 / eps)**2 * A * hbar * v / (2 * c)
        total += mass / (2 * pi * hbar**3) * qM2 * (absorb + emit)
    return total

def rate_ratio(T, slowing=1.0):
    return inelastic_rate(kB * T, T, slowing) * tau_pz(kB * T, T)

assert abs(rate_ratio(T0, 100.0) - 1) < 1e-3
assert abs(tau_pz(4*kB*T0, T0) * inelastic_rate(4*kB*T0, T0, 100.0) - 1) < 1e-3
assert abs(rate_ratio(T0) - 1) < 0.05

# ---- deformation potential ----
def mu_dp(T, X=Xi):
    return 2*np.sqrt(2*pi)*e*hbar**4*c_L / (3*mass**2.5*(kB*T)**1.5*X**2)

dp_num = mobility(lambda E: golden_rate(E, lambda q: Xi**2*kB*T0/c_L), T0)
assert abs(dp_num / mu_dp(T0) - 1) < 1e-6

def T_cross_dp(X):
    return e**2 * K2 * hbar**2 * c_L / (8 * eps * mass * X**2 * kB)

T_dp = brentq(lambda T: mu_pz(T) - mu_dp(T), 1, 1000)
assert abs(T_dp / T_cross_dp(Xi) - 1) < 1e-8

# ---- polar optical phonons, low-temperature estimate ----
def rate_po(T):
    k0 = np.sqrt(2 * mass * omega_LO / hbar)
    occupation = 1 / np.expm1(hbar * omega_LO / (kB * T))
    return e**2*(1/eps_inf - 1/eps)*k0*occupation / (4*pi*hbar)

def mu_po(T):
    return e / (mass * rate_po(T))

E_small = 1e-3 * hbar * omega_LO
k_in, k_out = wavenumber(E_small), wavenumber(E_small + hbar * omega_LO)
occ = 1 / np.expm1(hbar * omega_LO / (kB * T0))
strength = e**2 * hbar * omega_LO * (1/eps_inf - 1/eps) * occ / 2
log_integral = quad(lambda y: 1 / y, k_out/k_in - 1, k_out/k_in + 1)[0]
po_num = mass / (2 * pi * hbar**3 * k_in) * strength * log_integral
assert abs(po_num / rate_po(T0) - 1) < 2e-3
T_po = brentq(lambda T: mu_pz(T) - mu_po(T), 30, 200)

def piezo_share(T, X=Xi):
    parts = [1 / mu_pz(T), 1 / mu_dp(T, X), 1 / mu_po(T)]
    return parts[0] / sum(parts)

for T in (10, 20, 40):
    assert piezo_share(T) > 0.5 and piezo_share(T, 9 * e) > 0.5

# ---- ionized impurities, screening density equal to impurity density ----
def rate_imp(E, T, N):
    kk = wavenumber(E)
    b = 4 * kk**2 * eps * kB * T / (e**2 * N)
    bracket = np.log1p(b) - b / (1 + b)
    return N * e**4 * mass * bracket / (8 * pi * eps**2 * hbar**3 * kk**3)

def mu_imp(T, N):
    return mobility(lambda E: rate_imp(E, T, N), T)

N_test = 1e18
qD2 = e**2 * N_test / (eps * kB * T0)
imp_num = golden_rate(kB*T0, lambda q: N_test*(e**2/eps)**2/(q*q + qD2)**2)
assert abs(imp_num / rate_imp(kB * T0, T0, N_test) - 1) < 1e-6
N_equal = 10**brentq(lambda g: np.log(mu_imp(T0, 10**g) / mu_pz(T0)), 16, 22)
T_imp = brentq(lambda T: np.log(mu_imp(T, N_test) / mu_pz(T)), 0.5, 60)
assert mu_imp(0.5 * T_imp, N_test) < mu_pz(0.5 * T_imp)
qD2_eq = e**2 * N_equal / (eps * kB * T0)
screened = golden_rate(kB * T0, lambda q: e**2 * K2 * kB * T0 / eps
                       * q**2 / (q**2 + qD2_eq)**2)

# ---- report ----
print(f"input mass = {mass/m_e:.3f} m_e; e14 = {e14:.2f} C/m^2")
print(f"input eps/eps0 static = {eps/epsilon_0:.1f}, "
      f"high-frequency = {eps_inf/epsilon_0:.1f}")
print(f"input c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"input density = {density:.0f} kg/m^3; Xi = {Xi/e:.1f} eV; "
      f"LO phonon = {1e3*hbar*omega_LO/e:.0f} meV")
print(f"averaged c_L = {c_L/1e9:.1f} GPa, c_T = {c_T/1e9:.1f} GPa")
print(f"sound speeds v_L = {np.sqrt(c_L/density):.0f} m/s, "
      f"v_T = {np.sqrt(c_T/density):.0f} m/s")
print(f"sphere average, longitudinal = {avg_L:.6f} (12/35 = {A_L:.6f})")
print(f"sphere average, both transverse = {avg_T:.6f} (16/35 = {A_T:.6f})")
print(f"longitudinal part of K^2 = {e14**2/eps*A_L/c_L:.4e}")
print(f"transverse part of K^2 = {e14**2/eps*A_T/c_T:.4e}")
print(f"K^2 = {K2:.4e}, K = {np.sqrt(K2):.4f}")
print(f"K^2 with full cubic elasticity = {K2_cubic:.4e}, "
      f"ratio to isotropic = {K2_cubic/K2:.4f}")
print(f"mobility gain from l=3,5 mixing = {100*(gain_5-1):.3f} %")
print(f"mobility gain from l=3,5,7 mixing = {100*(gain_7-1):.3f} %")
print(f"T = {T0:.0f} K: kT = {1e3*kB*T0/e:.4f} meV, "
      f"k(E=kT) = {wavenumber(kB*T0):.3e} 1/m")
print(f"tau(E=kT), 20 K = {1e12*tau_pz(kB*T0, T0):.2f} ps")
print(f"tau(E=4kT), 20 K = {1e12*tau_pz(4*kB*T0, T0):.2f} ps")
print(f"average factor 8/(3 sqrt(pi)) = {8/(3*np.sqrt(pi)):.4f}")
print(f"mean tau, 20 K = {1e12*mass*mu_pz(T0)/e:.2f} ps")
print(f"mu piezo, 20 K, formula = {mu_pz(T0)*CM2:.4e} cm^2/(V s)")
print(f"mu piezo, 20 K, quadrature = {mu_num*CM2:.4e} cm^2/(V s)")
print(f"numerical exponents: T {slope_T:.4f}, m {slope_m:.4f}")
for T in (20.0, 2.0):
    print(f"inelastic/elastic momentum-loss rate at E=kT, {T:.0f} K = "
          f"{rate_ratio(T):.4f}")
print("T in K; mu piezo, deformation, polar optical in cm^2/(V s); share")
for T in (10, 20, 40, 60, 80, 100):
    print(f"{T:4d} {mu_pz(T)*CM2:.3e} {mu_dp(T)*CM2:.3e} "
          f"{mu_po(T)*CM2:.3e} {piezo_share(T):.3f}")
print(f"piezo = deformation potential at {T_dp:.1f} K (Xi = 7 eV)")
print(f"same crossing for Xi = 9 eV: {T_cross_dp(9*e):.1f} K")
print(f"piezo = polar optical estimate at {T_po:.1f} K")
print(f"impurity density equal to piezo at 20 K = {N_equal*1e-6:.2e} cm^-3")
print(f"screened/unscreened piezo rate there, E=kT = "
      f"{screened*tau_pz(kB*T0, T0):.4f}")
print(f"impurities of {N_test*1e-6:.0e} cm^-3 take over below {T_imp:.2f} K")
print("PASS")
```

It prints:

```
input mass = 0.067 m_e; e14 = 0.16 C/m^2
input eps/eps0 static = 12.9, high-frequency = 10.9
input c11, c12, c44 = 119, 54, 60 GPa
input density = 5320 kg/m^3; Xi = 7.0 eV; LO phonon = 36 meV
averaged c_L = 141.0 GPa, c_T = 49.0 GPa
sound speeds v_L = 5148 m/s, v_T = 3035 m/s
sphere average, longitudinal = 0.342857 (12/35 = 0.342857)
sphere average, both transverse = 0.457143 (16/35 = 0.457143)
longitudinal part of K^2 = 5.4500e-04
transverse part of K^2 = 2.0910e-03
K^2 = 2.6360e-03, K = 0.0513
K^2 with full cubic elasticity = 2.2781e-03, ratio to isotropic = 0.8642
mobility gain from l=3,5 mixing = 0.181 %
mobility gain from l=3,5,7 mixing = 0.189 %
T = 20 K: kT = 1.7235 meV, k(E=kT) = 5.505e+07 1/m
tau(E=kT), 20 K = 40.63 ps
tau(E=4kT), 20 K = 81.27 ps
average factor 8/(3 sqrt(pi)) = 1.5045
mean tau, 20 K = 61.13 ps
mu piezo, 20 K, formula = 1.6048e+06 cm^2/(V s)
mu piezo, 20 K, quadrature = 1.6048e+06 cm^2/(V s)
numerical exponents: T -0.5000, m -1.5000
inelastic/elastic momentum-loss rate at E=kT, 20 K = 0.9967
inelastic/elastic momentum-loss rate at E=kT, 2 K = 0.9675
T in K; mu piezo, deformation, polar optical in cm^2/(V s); share
  10 2.270e+06 2.486e+07 4.663e+21 0.916
  20 1.605e+06 8.791e+06 3.954e+12 0.846
  40 1.135e+06 3.108e+06 1.151e+08 0.727
  60 9.265e+05 1.692e+06 3.539e+06 0.553
  80 8.024e+05 1.099e+06 6.180e+05 0.330
 100 7.177e+05 7.863e+05 2.153e+05 0.191
piezo = deformation potential at 109.6 K (Xi = 7 eV)
same crossing for Xi = 9 eV: 66.3 K
piezo = polar optical estimate at 75.8 K
impurity density equal to piezo at 20 K = 1.68e+13 cm^-3
screened/unscreened piezo rate there, E=kT = 0.9858
impurities of 1e+12 cm^-3 take over below 4.88 K
PASS
```
